**Relaxation modes of N identical two-state traps**

The number n of filled traps, with capture rate c and emission rate e per trap, is a birth-death chain with relaxation rates m(c+e), m = 0 to N. A current linear in n has a mean and a two-time covariance that contain only m = 1 besides the constant; the covariance is δ²Npq exp(−k|t|), with current step δ, k = c+e, p = c/k and q = e/k. The program asserts the lumping from the full configuration space, the rates and eigenfunctions, the spectrum, and the three-time and squared-fluctuation correlations. It also asserts that unequal capture rates break the lumping, and compares the formulas for exponential currents and unequal traps with matrix calculations. A simulation of four separate traps gives a normalized covariance of 0.3676 at t = 1/k, against 0.3679 from the formula, and reproduces the dwell times within the asserted 4 %. For the example the output shows k = 146.13 s⁻¹, a current step of 18.0 nA from the lost channel charge alone and a corner frequency of 23.3 Hz. The remaining lines size neglected effects, with the pair energies and the modes of the 5 nm pair taken without screening by the channel. Among these effects, a 0.1 nm change of trap depth alters the tunnelling factor common to both rates by about 3 and, through the level shift, c/e by about 7.

## Verification by program

```python
# RESULT UNDER TEST
# N identical independent traps, capture rate c, emission rate e, k = c + e.
# The number n of filled traps is a birth-death chain with relaxation rates
# m*k, m = 0..N. A current linear in n has a mean and a two-time covariance
# that contain only m = 1: Cov = step^2 * N*p*q*exp(-k t), p = c/k, q = e/k.
# Generators act on functions of the state (rows sum to zero).
# Device lengths are in nm, energies in eV, rates in 1/s unless marked.
import itertools
from math import comb
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm


def lumped_generator(N, c, e, capture_factor=None):
    """Chain for n; capture_factor[n] scales capture when n traps are full."""
    factor = np.ones(N + 1) if capture_factor is None else capture_factor
    L = np.zeros((N + 1, N + 1))
    for n in range(N + 1):
        if n < N:
            L[n, n + 1] = (N - n) * c * factor[n]
        if n > 0:
            L[n, n - 1] = n * e
        L[n, n] = -L[n].sum()
    return L


def full_generator(captures, emissions):
    """Chain on all 2^N configurations of separately labelled traps."""
    states = list(itertools.product((0, 1), repeat=len(captures)))
    index = {s: i for i, s in enumerate(states)}
    Q = np.zeros((len(states), len(states)))
    for s in states:
        for j in range(len(s)):
            flipped = list(s)
            flipped[j] = 1 - s[j]
            rate = emissions[j] if s[j] else captures[j]
            Q[index[s], index[tuple(flipped)]] = rate
        Q[index[s], index[s]] = -Q[index[s]].sum()
    return Q, np.array(states)


def stationary(L):
    size = len(L)
    A = np.vstack([L.T / np.abs(L).max(), np.ones(size)])
    return np.linalg.lstsq(A, np.append(np.zeros(size), 1.0), rcond=None)[0]


def covariance(L, f, t):
    pi = stationary(L)
    g = f - pi @ f
    return (pi * g) @ expm(L * t) @ g


def mode_weights(L, f):
    """Numerical relaxation rates and each mode's share of the variance."""
    pi = stationary(L)
    root = np.sqrt(pi)
    S = root[:, None] * L / root[None, :]
    values, vectors = np.linalg.eigh(-(S + S.T) / 2)
    g = f - pi @ f
    w = (vectors.T @ (root * g)) ** 2
    return values, w / w.sum()


def close(a, b, rel=1e-8, absolute=0.0):
    return np.allclose(a, b, rtol=rel, atol=absolute)


# ---------------- example inputs (round illustrative values) ------------
N = 4
T = 300.0
level = 0.02              # trap level minus Fermi level, eV
e = 100.0                 # emission rate, 1/s
side = 100.0              # gate width = gate length, nm
tox = 2.0                 # oxide thickness, nm
depth = 0.5               # trap depth from the channel, nm
mobility = 300.0          # cm2/Vs
VD, overdrive, oxide_drop = 0.05, 0.5, 1.0     # V
barrier, mass = 3.1, 0.42  # eV, electron masses
eps_ox = 3.9
qe = const.e
kT = const.k * T / qe

c = e * np.exp(-level / kT)
k = c + e
p, q = c / k, e / k
tau = 1 / k
n = np.arange(N + 1.0)
L = lumped_generator(N, c, e)
Q, states = full_generator([c] * N, [e] * N)
filled = states.sum(axis=1)
member = (filled[:, None] == np.arange(N + 1)[None, :]).astype(float)

# ---------------- lumping: holds for equal rates, fails for unequal -------
assert close(Q @ member, member @ L, absolute=1e-9)
assert close(expm(Q * tau) @ member, member @ expm(L * tau), absolute=1e-12)
Q_bad, _ = full_generator([c, 2 * c, c, c], [e] * N)
rates_from_one = (Q_bad @ member)[filled == 1]
assert np.ptp(rates_from_one, axis=0).max() > 0.1 * c

# ---------------- relaxation rates and eigenfunctions ---------------------
for size, cc, ee in ((4, c, e), (7, 0.3, 1.9), (9, 2.2, 0.7)):
    found = np.sort(-np.linalg.eigvals(lumped_generator(size, cc, ee)).real)
    assert close(found, np.arange(size + 1) * (cc + ee), 1e-7,
                 1e-7 * (cc + ee))

cs, es, z = sp.symbols('c e z', positive=True)
ps, qs = cs / (cs + es), es / (cs + es)
K = [[sp.expand((1 + qs * z) ** j * (1 - ps * z) ** (N - j)).coeff(z, m)
      for j in range(N + 1)] for m in range(N + 1)]
for m in range(N + 1):
    for j in range(N + 1):
        up = (N - j) * cs * (K[m][j + 1] - K[m][j]) if j < N else 0
        down = j * es * (K[m][j - 1] - K[m][j]) if j > 0 else 0
        assert sp.simplify(up + down + m * (cs + es) * K[m][j]) == 0
K_num = np.array([[float(x.subs({cs: c, es: e})) if hasattr(x, 'subs')
                   else float(x) for x in row] for row in K])
pi = stationary(L)
binomial = np.array([comb(N, j) * p**j * q**(N - j) for j in range(N + 1)])
assert close(pi, binomial)
norms = np.diag([comb(N, m) * (p * q)**m for m in range(N + 1)])
assert close((K_num * pi) @ K_num.T, norms, absolute=1e-10)
assert close(K_num[1], n - N * p, absolute=1e-10)

# ---------------- linear current: mean, covariance, spectrum --------------
variance = N * p * q
for x in (0.0, 0.4, 1.0, 3.0):
    t = x * tau
    assert close(covariance(L, n, t), variance * np.exp(-k * t))
    for start in range(N + 1):
        assert close((expm(L * t) @ n)[start],
                     N * p + (start - N * p) * np.exp(-k * t), absolute=1e-10)
    P = p * (1 - np.exp(-k * t))
    law = expm(L * t)[0]
    assert close(law, [comb(N, j) * P**j * (1 - P)**(N - j)
                       for j in range(N + 1)], absolute=1e-11)
    assert close(law @ n**2 - (law @ n)**2, N * P * (1 - P), absolute=1e-10)
rates, weights = mode_weights(L, n)
assert close(weights[1], 1.0, 1e-10)
heights = np.array([0.3, 1.0, 1.7, 4.0])
assert close(covariance(Q, states @ heights, tau),
             (heights**2).sum() * p * q * np.exp(-1))
assert close(covariance(L, n, 0.7 * tau),
             covariance(lumped_generator(1, c, e), 2 * n[:2], 0.7 * tau))
for freq in (2.0, k / (2 * np.pi), 90.0):
    w = 2 * np.pi * freq
    g = n - pi @ n
    resolvent = np.linalg.solve(1j * w * np.eye(N + 1) - L, g)
    assert close(4 * ((pi * g) @ resolvent).real,
                 4 * variance * k / (k**2 + w**2))

# ---------------- higher statistics --------------------------------------
g = n - N * p
three = (pi * g) @ expm(L * 0.6 * tau) @ (g * (expm(L * 1.1 * tau) @ g))
assert close(three, variance * (1 - 2 * p) * np.exp(-1.7))
square_1 = (1 - 2 * p)**2 * variance
square_2 = 2 * N * (N - 1) * (p * q)**2
for x in (0.0, 0.5, 2.0):
    assert close(covariance(L, g**2, x * tau),
                 square_1 * np.exp(-x) + square_2 * np.exp(-2 * x))


def exponential_current_share(r):
    """Share of variance outside m = 1 for I proportional to r**n."""
    A, B = (q + p * r)**2, p * q * (1 - r)**2
    w = np.array([0.0] + [comb(N, m) * A**(N - m) * B**m
                          for m in range(1, N + 1)])
    assert close(mode_weights(L, r**n)[1], w / w.sum(), 1e-6, 1e-11)
    assert close(covariance(L, r**n, tau),
                 (A + B * np.exp(-1))**N - A**N, 1e-7)
    return 1 - w[1] / w.sum()


# ---------------- simulation of separate traps ----------------------------
rng = np.random.default_rng(7)
cycles = 200000
times, steps, ends = [], [], []
for trap in range(N):
    dwell = np.empty(2 * cycles)
    dwell[0::2] = rng.exponential(1 / c, cycles)
    dwell[1::2] = rng.exponential(1 / e, cycles)
    clock = np.cumsum(dwell)
    times.append(clock)
    steps.append(np.tile([1, -1], cycles))
    ends.append(clock[-1])
times, steps = np.concatenate(times), np.concatenate(steps)
order = np.argsort(times)
times, occupied = times[order], np.cumsum(steps[order])
keep = times < min(ends)
times, occupied = times[keep], occupied[keep]
intervals = np.diff(times)
sim_dwell = np.array([intervals[occupied[:-1] == j].mean()
                      for j in range(N + 1)])
dwell_formula = 1 / ((N - n) * c + n * e)
assert close(sim_dwell, dwell_formula, 0.04)   # rarest level: ~1% noise
grid = np.arange(times[0], times[-1], 0.5 * tau)
record = occupied[np.searchsorted(times, grid, side='right') - 1]
record = record - record.mean()
sim_corr = (record[:-2] * record[2:]).mean() / (record**2).mean()
assert abs(sim_corr - np.exp(-1)) < 0.01       # sampling noise ~0.001

# ---------------- device quantities ---------------------------------------
Cox = eps_ox * const.epsilon_0 / (tox * 1e-9)            # F/m2
dV = qe / (Cox * (side * 1e-9)**2) * (1 - depth / tox)   # V
gain = mobility * 1e-4 * Cox                            # A/V2, width=length
dI = gain * VD * dV                                     # A
I_empty = gain * VD * (overdrive - VD / 2)
plateau = 4 * dI**2 * variance / k
thermal = 4 * const.k * T * gain * overdrive

# ---------------- neglected effects ---------------------------------------
field = oxide_drop / tox                                # V/nm
wave = 2 * np.sqrt(2 * mass * const.m_e * qe) / const.hbar * 1e-9


def tunnel_exponent(x1, x2):
    return wave * quad(lambda x: np.sqrt(barrier - field * x), x1, x2)[0]


closed = wave * 2 / (3 * field) * (barrier**1.5
                                   - (barrier - field * tox)**1.5)
assert close(tunnel_exponent(0, tox), closed)
depth_factor = np.exp(tunnel_exponent(depth, depth + 0.1))
level_factor = np.exp(field * 0.1 / kT)
gate_ratio = np.exp(tunnel_exponent(0, depth) - tunnel_exponent(depth, tox))

depths = depth + np.array([-0.15, -0.05, 0.05, 0.15])
scale = np.array([np.exp(-tunnel_exponent(depth, x)) for x in depths])
Q_spread, _ = full_generator(c * scale, e * scale)
amp = 1 - depths / tox
spread_corr = (covariance(Q_spread, states @ amp, tau)
               / covariance(Q_spread, states @ amp, 0.0))
assert close(spread_corr, (amp**2 * np.exp(-scale)).sum() / (amp**2).sum())
subset_sums = np.sort(states @ (k * scale))
assert close(np.sort(-np.linalg.eigvals(Q_spread).real), subset_sums,
             1e-7, 1e-6)

loss = dV / overdrive            # channel charge lost per filled trap
fb_rates, fb_weights = mode_weights(
    lumped_generator(N, c, e, 1 - loss * n), n)


def pair_energy(r):              # gate image only, channel screening left out
    height = tox - depth
    coulomb = qe / (4 * np.pi * eps_ox * const.epsilon_0) * 1e9
    return coulomb * (1 / r - 1 / np.hypot(r, 2 * height))


spacing = side / np.sqrt(N)
J = pair_energy(5.0)
pair_rates, pair_weights = mode_weights(
    lumped_generator(2, c, e, np.exp(-J * n[:3] / kT)), n[:3])
assert 1 - pair_weights[1] > 1e-6      # interaction does admix other modes

theta = 0.5                      # mobility degradation, 1/V
bent = ((overdrive - VD / 2 - n * dV)
        / (1 + theta * (overdrive - n * dV)))
bent_share = mode_weights(L, bent)[1][2:].sum()
ideality = 1.3
weak_share = exponential_current_share(np.exp(-dV / (ideality * kT)))
large_share = exponential_current_share(0.7)
T_use, activation = 398.0, 0.5
kT_use = const.k * T_use / qe
e_use = e * np.exp(activation * (1 / kT - 1 / kT_use))
k_use = e_use * (1 + np.exp(-level / kT_use))
p_spin = 2 * c / (2 * c + e)
centroid = 1.0                   # inversion-layer depth, nm
gain_ratio = tox / (tox + centroid * eps_ox / 11.7)


def row(values, fmt):
    return ' '.join(format(v, fmt) for v in values)


print(f"traps N = {N}; temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"trap level minus Fermi level = {level:.3f} eV")
print(f"emission rate e = {e:.1f} 1/s; capture rate c = {c:.2f} 1/s")
print(f"gate width = length = {side:.0f} nm; oxide = {tox:.1f} nm")
print(f"trap depth = {depth:.1f} nm; oxide permittivity = {eps_ox}")
print(f"mobility = {mobility:.0f} cm2/Vs; drain bias = {VD:.2f} V")
print(f"overdrive = {overdrive:.2f} V; oxide drop = {oxide_drop:.2f} V")
print(f"k = c+e = {k:.2f} 1/s; in atomic units = "
      f"{k * const.value('atomic unit of time'):.3e}")
print(f"relaxation time 1/k = {1e3 * tau:.3f} ms")
print(f"filled probability p = {p:.4f}; mean n = {N * p:.4f}")
print(f"numerical mode rates m=0..4: {row(np.abs(rates), '.2f')} 1/s")
print(f"stationary law n=0..4: {row(pi, '.4f')}")
print(f"variance of n = {variance:.4f}")
print(f"m=1 share, linear current = {weights[1]:.10f}")
print(f"dwell times n=0..4: {row(1e3 * dwell_formula, '.3f')} ms")
print(f"simulated dwell n=0..4: {row(1e3 * sim_dwell, '.3f')} ms")
print(f"correlation at 1/k: formula {np.exp(-1):.4f}, "
      f"simulated {sim_corr:.4f}")
P1 = p * (1 - np.exp(-1))
print(f"from empty at 1/k: mean n {N * P1:.4f}, "
      f"variance {N * P1 * (1 - P1):.4f}")
print(f"squared fluctuation: m=1 part {square_1:.4f}, "
      f"m=2 part {square_2:.4f}")
print(f"oxide capacitance = {Cox * 100:.3f} uF/cm2")
print(f"threshold step = {1e3 * dV:.4f} mV")
print(f"current, traps empty = {1e6 * I_empty:.3f} uA")
print(f"current step = {1e9 * dI:.3f} nA")
print(f"rms current noise = {1e9 * dI * np.sqrt(variance):.3f} nA")
print(f"corner frequency = {k / (2 * np.pi):.2f} Hz")
print(f"noise plateau = {plateau:.3e} A2/Hz")
print(f"channel thermal noise = {thermal:.3e} A2/Hz")
print("NEGLECTED EFFECTS")
print(f"oxide field = {10 * field:.2f} MV/cm")
print(f"tunnel barrier = {barrier} eV; mass = {mass} electron masses")
print(f"0.1 nm deeper: tunnelling lowers rates by factor {depth_factor:.2f}")
print(f"0.1 nm deeper: level shift {0.1 * field:.3f} eV, "
      f"c/e factor {level_factor:.2f}")
print(f"spread depths: {row(depths, '.2f')} nm")
print(f"their rates k_i at fixed c/e: {row(k * scale, '.1f')} 1/s")
print(f"their correlation at 1/k = {spread_corr:.4f}")
print(f"gate/channel tunnelling ratio = {gate_ratio:.2e}")
print(f"channel charge lost per filled trap = {100 * loss:.3f} %")
print(f"capture lowered by it: slow rate {fb_rates[1]:.3f} 1/s, "
      f"other modes {fb_weights[2:].sum():.1e}")
print(f"pair energy at {spacing:.0f} nm = {pair_energy(spacing):.2e} eV")
print(f"pair energy at 5 nm = {J:.4f} eV")
print(f"5 nm pair: rates {row(pair_rates[1:], '.2f')} 1/s")
print(f"5 nm pair: share of faster mode = {pair_weights[2]:.2e}")
print(f"mobility degradation {theta} 1/V: m>1 share {bent_share:.1e}")
print(f"weak inversion, independent traps, ideality {ideality}: m>1 share {weak_share:.2e}")
print(f"30 % current step per trap: m>1 share {large_share:.4f}")
print(f"spin factor 2 in c/e: p = {p_spin:.4f}, k = {2 * c + e:.2f} 1/s")
print(f"at {T_use:.0f} K, activation {activation} eV: k = {k_use:.3e} 1/s")
print(f"inversion depth {centroid:.0f} nm: gain factor {gain_ratio:.3f}")
print(f"channel charge drop source to drain, fixed depletion charge = "
      f"{100 * VD / overdrive:.1f} %")
print("verified")
```

It prints:

```
traps N = 4; temperature = 300 K; kT = 0.02585 eV
trap level minus Fermi level = 0.020 eV
emission rate e = 100.0 1/s; capture rate c = 46.13 1/s
gate width = length = 100 nm; oxide = 2.0 nm
trap depth = 0.5 nm; oxide permittivity = 3.9
mobility = 300 cm2/Vs; drain bias = 0.05 V
overdrive = 0.50 V; oxide drop = 1.00 V
k = c+e = 146.13 1/s; in atomic units = 3.535e-15
relaxation time 1/k = 6.843 ms
filled probability p = 0.3157; mean n = 1.2628
numerical mode rates m=0..4: 0.00 146.13 292.27 438.40 584.53 1/s
stationary law n=0..4: 0.2193 0.4046 0.2800 0.0861 0.0099
variance of n = 0.8641
m=1 share, linear current = 1.0000000000
dwell times n=0..4: 5.419 4.195 3.422 2.889 2.500 ms
simulated dwell n=0..4: 5.418 4.191 3.416 2.898 2.513 ms
correlation at 1/k: formula 0.3679, simulated 0.3676
from empty at 1/k: mean n 0.7982, variance 0.6389
squared fluctuation: m=1 part 0.1174, m=2 part 1.1201
oxide capacitance = 1.727 uF/cm2
threshold step = 0.6960 mV
current, traps empty = 12.302 uA
current step = 18.024 nA
rms current noise = 16.755 nA
corner frequency = 23.26 Hz
noise plateau = 7.684e-18 A2/Hz
channel thermal noise = 4.291e-24 A2/Hz
NEGLECTED EFFECTS
oxide field = 5.00 MV/cm
tunnel barrier = 3.1 eV; mass = 0.42 electron masses
0.1 nm deeper: tunnelling lowers rates by factor 3.05
0.1 nm deeper: level shift 0.050 eV, c/e factor 6.92
spread depths: 0.35 0.45 0.55 0.65 nm
their rates k_i at fixed c/e: 794.0 256.3 83.5 27.5 1/s
their correlation at 1/k = 0.3453
gate/channel tunnelling ratio = 4.88e-05
channel charge lost per filled trap = 0.139 %
capture lowered by it: slow rate 146.204 1/s, other modes 2.5e-07
pair energy at 50 nm = 1.33e-05 eV
pair energy at 5 nm = 0.0105 eV
5 nm pair: rates 152.83 270.14 1/s
5 nm pair: share of faster mode = 7.16e-03
mobility degradation 0.5 1/V: m>1 share 1.0e-07
weak inversion, independent traps, ideality 1.3: m>1 share 1.38e-04
30 % current step per trap: m>1 share 0.0349
spin factor 2 in c/e: p = 0.4799, k = 192.27 1/s
at 398 K, activation 0.5 eV: k = 1.823e+04 1/s
inversion depth 1 nm: gain factor 0.857
channel charge drop source to drain, fixed depletion charge = 10.0 %
verified
```
